Storage time of a long-base diode: charge control against diffusion

**The question**

A p⁺n diode has a long, uniformly doped n base that occupies x > 0. The edge of the junction is at x = 0. A forward current density J_F has flowed long enough for a steady state. At t = 0 the circuit reverses the current at once and then holds a constant reverse current density of magnitude J_R.

Let p(x,t) be the excess hole density, D the hole diffusion coefficient, τ the hole lifetime and q the elementary charge. Forward current is positive. Assume that:

- injection is low, so holes in the neutral base move by diffusion alone;
- D and τ are constant;
- the base is much longer than L = √(Dτ);
- holes carry all the current across the junction, and the charge of the depletion layer is negligible.

Then

∂p/∂t = D ∂²p/∂x² − p/τ,  (1)

−qD ∂p/∂x = J(t) at x = 0,  (2)

with J = J_F before the reversal and J = −J_R after it. The storage time t_s is the time at which p(0,t) reaches zero. The edge density follows the junction voltage V through p(0,t) = p_n0[exp(qV/kT) − 1], where p_n0 is the equilibrium hole density, so t_s is also the time at which V reaches zero. Until then the junction cannot block.

**(a) Find the hole profile and the stored charge per unit area before the reversal.**

*Answer.* In the steady state equation (1) becomes p″ = p/L². Its solutions are exp(x/L) and exp(−x/L), and the first is excluded because p must vanish deep in the base. With p = p₀ exp(−x/L), the slope at the edge is −p₀/L, and condition (2) gives qDp₀/L = J_F. Hence

p₀ = J_F L/(qD) = J_F τ/(qL),  (3)

where the second form uses L² = Dτ. The stored charge is

Q₀ = q ∫₀^∞ p₀ exp(−x/L) dx = q p₀ L = J_F τ.  (4)

In the steady state the current replaces the holes that recombine, Q₀/τ per unit time.

**(b) Find p(0,t) after the reversal, and from it the equation for t_s. Evaluate t_s/τ for J_R = J_F.**

*Answer.* Define the deficit r(x,t) = p₀ exp(−x/L) − p(x,t). Both terms satisfy (1), which is linear, so r does too. It starts from zero, and its edge condition is the difference of the two currents:

−qD ∂r/∂x = J_F − (−J_R) = J_F + J_R at x = 0.

The deficit therefore grows as if a constant current J_F + J_R were injected into an empty base.

To find this response, consider first a thin sheet of one hole per unit area, released at the edge at time zero, with no flow through the edge afterwards. Its density is

G(x,t) = exp(−t/τ) exp(−x²/4Dt)/√(πDt).  (5)

To verify this, write G = exp(−t/τ) g. The exponential accounts for the recombination term, and g must satisfy ∂g/∂t = D ∂²g/∂x². Differentiation gives

∂g/∂t = g [x²/(4Dt²) − 1/(2t)],
∂g/∂x = −g x/(2Dt),
∂²g/∂x² = g [x²/(4D²t²) − 1/(2Dt)],

so the equation holds. The slope vanishes at x = 0, as a closed edge requires. The integral of exp(−x²/4Dt) over x > 0 is √(πDt), so g contains one hole per unit area.

A constant current is a succession of such sheets, (J_F + J_R)/q per unit time. Let t′ be the time since a sheet was released. Adding all sheets released since the reversal gives

r(x,t) = [(J_F + J_R)/q] ∫₀^t G(x,t′) dt′.  (6)

At x = 0 put t′ = τu². Then dt′ = 2τu du and √(πDt′) = √π L u. The factor u cancels:

r(0,t) = [(J_F + J_R)τ/(qL)] (2/√π) ∫₀^√(t/τ) exp(−u²) du
= [(J_F + J_R)τ/(qL)] erf(√(t/τ)).

Subtracting this from p₀ in (3),

p(0,t) = (τ/(qL)) [J_F − (J_F + J_R) erf(√(t/τ))].  (7)

The edge density is zero when

erf(√(t_s/τ)) = J_F/(J_F + J_R).  (8)

For equal currents the right side is 1/2. The argument whose error function is 1/2 is 0.476936, and its square gives

t_s/τ = 0.2275,

or 0.227 to three decimals. The diffusion coefficient has dropped out: it sets the depth of the stored charge, but not the time needed to empty the edge.

**(c) Derive the equation for the total stored charge Q(t) after the reversal. Charge control takes storage to end when Q = 0. Find that time, t_cc, and its value for equal currents.**

*Answer.* Multiply (1) by q and integrate over the base. The diffusion term becomes qD times the slope far away minus the slope at the edge. The far slope is zero, and −qD ∂p/∂x at the edge is −J_R. Therefore

dQ/dt = −J_R − Q/τ.  (9)

The sum Q + J_R τ obeys d(Q + J_R τ)/dt = −(Q + J_R τ)/τ, so it decays exponentially from its initial value (J_F + J_R)τ:

Q(t) = τ[(J_F + J_R) exp(−t/τ) − J_R].  (10)

Setting Q = 0 gives exp(t_cc/τ) = (J_F + J_R)/J_R, or

t_cc = τ ln(1 + J_F/J_R).  (11)

For equal currents t_cc = τ ln 2 = 0.693τ. This is 3.05 times the diffusion result.

**(d) Equation (9) was derived from (1) without further approximation. For equal currents, find how much charge is left at t_s, and what edge density equation (7) would require if the reverse current were held until t_cc. Hence say where charge control goes wrong.**

*Answer.* Put J_R = J_F in (10) and divide by Q₀ = J_F τ:

Q(t_s)/Q₀ = 2 exp(−t_s/τ) − 1 = 2 exp(−0.2275) − 1 = 0.593.

About 59% of the charge is still in the base when the edge is empty. At the later time t_cc, equation (7) divided by p₀ gives

p(0,t_cc)/p₀ = 1 − 2 erf(√(ln 2)) = −0.522.

An excess density can be negative, but by no more than the equilibrium density p_n0, since the total density cannot fall below zero. Since p₀/p_n0 = exp(qV/kT) − 1 in the forward state, 0.522p₀ exceeds p_n0 once the forward voltage is above about 1.07kT/q, or 28 mV at 300 K. In the silicon example below, p_n0 is negligible beside p₀. The required value is thus impossible: the junction cannot sustain the assumed current until t_cc.

The charge balance is sound, and the error lies in the condition for the end of storage. The condition Q = 0 would coincide with an empty edge if the profile kept its shape exp(−x/L) while it shrank, because then p(0) = Q/(qL) at each moment. After a sudden reversal the profile does not keep that shape. Holes are taken out at the edge, and the loss spreads inward over a distance of order √(Dt), which at t_s is 0.48L. Deeper holes have not had time to respond fully.

**(e) Find the profile left at t_s for equal currents and describe it.**

*Answer.* Let X = x/L and s = √(t/τ). With the substitution used in (b), x²/(4Dt′) becomes X²/(4u²), and (6) divided by p₀ reads

r/p₀ = (4/√π) ∫₀^s exp(−u² − X²/(4u²)) du.  (12)

For X > 0 this integral has the closed form

r/p₀ = exp(−X) erfc(a) − exp(X) erfc(b),  (13)

with a = X/(2s) − s and b = X/(2s) + s. To prove it, compare derivatives with respect to s. Expanding the squares gives

a² = X²/(4s²) − X + s²,
b² = X²/(4s²) + X + s²,

so that exp(−X − a²) and exp(X − b²) both equal E = exp(−s² − X²/(4s²)). The derivative of erfc(a) is −(2/√π) exp(−a²) da/ds, so the derivative of (13) is

(2/√π) E (db/ds − da/ds).

Since b − a = 2s, the bracket is 2, and the result is (4/√π)E, the derivative of (12). As s → 0 both a and b tend to +∞, so (13) starts from zero, as (12) does. The two are equal. The remaining profile is

p/p₀ = exp(−X) − exp(−X) erfc(a) + exp(X) erfc(b).  (14)

At t_s this is zero at the edge. By condition (2) its slope there is J_R/(qD), which for equal currents is +p₀/L, so the density rises into the base. Evaluating (14) on a fine grid of X gives a maximum of 0.32p₀ at x = 0.75L. Beyond it the density falls again. Holes to the left of the maximum diffuse towards the junction, and those to the right diffuse deeper into the base.

**(f) Compare the two storage times when J_R is much larger than J_F, and when it is much smaller.**

*Answer.* For J_R ≫ J_F the right side of (8) is small, and erf(z) ≈ 2z/√π. Hence

t_s ≈ (π/4) τ [J_F/(J_F + J_R)]² ≈ (π/4) τ (J_F/J_R)²,
t_cc ≈ τ J_F/J_R.

The ratio t_cc/t_s ≈ (4/π) J_R/J_F grows without limit. A strong reverse current empties the edge before much of the stored charge can reach it.

For J_R ≪ J_F, write (8) as erfc(√(t_s/τ)) = J_R/(J_F + J_R) ≈ J_R/J_F. The argument is now large, where erfc(z) ≈ exp(−z²)/(z√π). Taking logarithms,

t_s/τ ≈ ln(J_F/J_R) − ½ ln(π t_s/τ),
t_cc/τ ≈ ln(J_F/J_R).

The ratio of the two times tends to one, but slowly, and their difference still grows. Charge control thus gives the leading behaviour for weak extraction.

At moderate ratios, (8) and (11) give:

- J_R/J_F = 0.5: t_s = 0.468τ and t_cc = 1.099τ;
- J_R/J_F = 4: t_s = 0.0321τ and t_cc = 0.223τ.

**(g) A silicon rectifier at 300 K has base doping N_D = 10¹⁶ cm⁻³, hole mobility 420 cm²/Vs, lifetime 10 µs, base width 500 µm and area 1 mm². It is switched from 1 mA forward to 1 mA reverse. Find the stored charge and both storage times. What lifetime would charge control infer from the diffusion storage time?**

*Answer.* The current density is 0.1 A/cm² in both directions. With kT/q = 25.85 mV,

D = 420 × 0.02585 = 10.86 cm²/s,
L = √(10.86 × 10⁻⁵) cm = 104 µm.

The base is 4.8L wide. From (3), p₀ = 5.99 × 10¹⁴ cm⁻³, which is 6% of the doping, so injection is low. The charges are

Q₀ = 0.1 × 10⁻⁵ C/cm² = 1.00 µC/cm²,
Q(t_s) = 0.593 µC/cm².

The storage times are

t_s = 0.2275 × 10 µs = 2.275 µs,
t_cc = 0.6931 × 10 µs = 6.93 µs.

If 2.275 µs were measured and divided by ln 2, the inferred lifetime would be 3.28 µs, about a third of the true one. For this model and equal currents, the lifetime should be found as t_s/0.2275.

**(h) Estimate how far the neglected effects move this result. What changes in a wide-gap diode, and in normal power operation?**

*Answer.* The estimates below come from a numerical solution: the base is divided into thin cells, and the hole balance of each is advanced in small implicit time steps. With no added effect it gives 2.277 µs, within 0.1% of the formula. Percentages are relative to this value.

*Base width.* An ohmic contact at 500 µm, where p = 0, gives 2.276 µs. The change is smaller than the numerical error. Shorter bases matter more: with the contact at 3L, 2L and L the storage time falls by about 1%, 8% and 46%.

*Finite injection.* The field is now kept in both carrier currents and eliminated by fixing their sum. With an electron mobility of 1200 cm²/Vs the time is 2.266 µs, a change of −0.5%.

*Emitter loss.* Some electrons enter the p⁺ emitter. They are taken here to cross it and recombine at its contact. For an emitter of doping N_A = 10¹⁹ cm⁻³, width W_E = 10 µm, electron diffusion coefficient D_E = 3 cm²/s and gap narrowing Δ = 0.06 eV, the excess electron density at the emitter edge is p(0)(N_D/N_A) exp(Δ/kT), because both excess densities contain the same factor exp(qV/kT) − 1. It falls linearly to zero at the contact, so the loss current is q s_E p(0), with

s_E = [D_E N_D/(N_A W_E)] exp(Δ/kT) = 31 cm/s.

This gives 2.187 µs, a change of −4%. This is a lower bound on the loss. At 10¹⁹ cm⁻³, recombination limits the electron diffusion length L_E to roughly 2.6 to 5.5 µm for this D_E, less than W_E, so most electrons recombine inside the emitter. W_E is then replaced by L_E tanh(W_E/L_E), s_E rises to about 60 to 120 cm/s, and the change is about −7% to −14%. The value D_E = 3 cm²/s is itself low for minority electrons at this doping. With about 6.4 cm²/s and similar lifetimes, s_E is about 95 to 170 cm/s and the change about −11% to −19%.

*Depletion charge.* As V falls, the depletion layer widens and takes up part of the reverse current. Its charge per unit area is √(2qεN_D(V_bi − V)), where ε is the permittivity and V_bi, here 0.893 V, the built-in voltage. The junction then reaches zero volts at 2.933 µs, a change of +29%. This is the largest of the four effects. The square-root formula ignores the holes that spill into the n side of so asymmetric a junction under forward bias. Solving Poisson's equation with them included raises the change of charge from 26 to 32 nC/cm² and the time to about 3.0 µs, or +33%.

With all four included in their simplest forms, zero volts is reached at 2.83 µs, 24% later than in the simple model but still far below 6.93 µs. Recombination inside the emitter would lower this to roughly 2.6 to 2.8 µs, or to as little as 2.5 µs with the larger D_E. The hole spill-over would raise each of these figures by about 0.1 µs. Lowering V_bi by the gap narrowing, which the value 0.893 V leaves out, would raise the square-root figures by at most about 0.03 µs, reached if the whole narrowing lies in the valence band. The two shifts do not add: with the spill-over included, the narrowing changes the time by only about 0.001 µs. The device values are rough and serve as an illustration. A one-sided junction with a peak field of 0.4 MV/cm, a rough breakdown value, would break down near εE²/(2qN_D) = 52 V, so the reverse drive must stay well below that. A low drive through a resistor does not hold J_R constant as V falls. With the initial reverse current set to 1 mA and depletion charge alone added, a 10 V source gives 2.98 µs and a 5 V source 3.03 µs in place of 2.93 µs.

For 4H-SiC, take the same doping, lifetime and current, with a rough hole mobility of 100 cm²/Vs. The simple model again gives 2.275 µs, because D does not enter. With depletion charge alone added, zero volts is reached at 3.65 µs, 60% later. The reason is the built-in voltage, now 3.04 V. In the forward state the barrier is V_bi − V ≈ (kT/q) ln(N_A/p₀), about a quarter of a volt in both materials if the acceptors are fully ionised. At zero volts it has risen to V_bi. The wider gap therefore requires a larger change of depletion charge from the same reverse current. The SiC figures are rough. Aluminium acceptors, about 0.2 eV deep, are only a few percent ionised at 300 K, which lowers V_bi to about 2.9 V and the forward barrier to about 0.13 V. This, or the hole spill-over noted above, moves the time to about 3.7 to 3.8 µs. Also, p₀ is here 12% of the doping. The percentage depends strongly on the lifetime, and 10 µs is long for 4H-SiC. With 1 µs and the same current, zero volts is reached at about 1.03 µs against 0.2275 µs in the simple model, so the depletion charge then dominates. A resistive 10 V drive would move the 3.65 µs to about 3.85 µs.

The current density in this example is far below that of a power rectifier in normal use, which is roughly tens to hundreds of A/cm². Since p₀ is proportional to J_F, equation (3) would put p₀ equal to N_D at 0.1/0.06 ≈ 1.7 A/cm² in the silicon diode. Above that, the low-injection derivation does not apply as it stands. Nor does (8) apply when circuit inductance turns the reversal into a ramp much longer than t_s, because the current step was used in (6). For equal currents, with time counted from the middle of a linear ramp, the storage time rises by 0.3% for a ramp lasting 0.3t_s, by 3% for one lasting t_s and by 31% for one lasting 3t_s, in which case the edge empties before the ramp has ended. The factor 0.2275 belongs to a sudden reversal between equal currents in a long base at low injection, with emitter loss and the change of depletion charge both negligible. In the silicon example they are not, and a measured time to zero volts divided by 0.2275 would overstate the lifetime by roughly 10 to 30%, depending on how the emitter loss and the depletion charge are modelled. That range belongs to this lifetime and current. With a lifetime of 1 µs, the depletion charge alone would lengthen the silicon time to about 0.57 µs, 2.5 times the simple value.
